# Sidewall adatom diffusion and the axial growth of long nanowires

**Q.** A nanowire catches atoms on its side and also grows faster at its top. I don't see why the first should cause the second. Atoms that land on the side could stay there or leave again.

**A.** Many do. What matters is how many reach the tip first. Take a cylinder of radius $R$ and let $z$ be the depth below the rim of the tip. On the wall:

- $J$ is the number of atoms landing per unit time and wall area, averaged round the wire;
- $n(z)$ is the number of mobile adatoms per wall area;
- $D$ is their diffusion coefficient;
- $\tau$ is their mean time before loss, either by desorption or by incorporation into the wall.

The model treats the adatoms as independent, so they neither block nor bind one another, and it takes $D$ and $\tau$ as uniform. The flux towards increasing $z$ is $-Dn'$. For a strip of height $dz$, inflow minus outflow is $2\pi R\,Dn''dz$, landing adds $2\pi R\,J\,dz$, and loss removes $2\pi R\,(n/\tau)\,dz$. In a steady state these sum to zero, so

$$Dn''-\frac{n}{\tau}+J=0 .$$

The problem is classical: neither $\hbar$ nor the charge or mass of the electron enters, so the algebra reads the same in atomic units.

**Q.** A molecular beam hits one side of the wire. Your density depends on depth alone.

**A.** Let the density and landing rate depend on the azimuth $\phi$ too. The balance gains the term $(D/R^2)\,\partial^2 n/\partial\phi^2$. Averaged over a full turn, it gives the difference of $\partial n/\partial\phi$ between $\phi=2\pi$ and $\phi=0$, which vanishes because the density is periodic. The average density therefore obeys the equation above, with $J$ the average landing rate. This needs the same $D$ and $\tau$ all round, and the same condition all round the rim.

**Q.** Then what does the tip collect?

**A.** Suppose that it absorbs every adatom that arrives, so $n(0)=0$, and that the wire is long. A constant solution of the balance is $J\tau$. The remainder obeys $D\,\delta n''=\delta n/\tau$, with solutions $e^{\pm z/\lambda}$ and

$$\lambda=\sqrt{D\tau}.$$

The growing exponential is excluded far down a long wall, and $n(0)=0$ fixes the other coefficient:

$$n=J\tau\left(1-e^{-z/\lambda}\right).$$

The flow towards the tip, per unit length of rim, is $+Dn'(0)$, because the tip lies towards decreasing $z$. Hence

$$Dn'(0)=\frac{DJ\tau}{\lambda}=J\lambda ,$$

where the last step uses $D\tau=\lambda^2$. The rim has length $2\pi R$. If each atom adds crystal volume $\Omega$, the volume added per unit time is $2\pi R\,J\lambda\,\Omega$. Dividing by the cross-section $\pi R^2$ gives the axial contribution

$$V_{\rm side}=\frac{2J\Omega\lambda}{R}.$$

This requires all the collected atoms to crystallize at the tip, with no steady swelling of a droplet there. For a regular polygonal wire, triangles drawn from the centre give area $=\tfrac12\times$ perimeter $\times$ inradius. The ratio of perimeter to area is again $2/R$ if $R$ is the inradius.

**Q.** That looks as if every atom within $\lambda$ of the tip arrives and none from below does. Surely the border isn't sharp.

**A.** It isn't. Let $P(z)$ be the probability that an atom landing at $z$ reaches the tip. In a walk with hop length $b$, time $\delta$ per hop and loss probability $q$ per hop,

$$P(z)=(1-q)\,\tfrac12\left[P(z+b)+P(z-b)\right].$$

For small $b$ the bracket is $2P+b^2P''$. To leading order in small $q$ this leaves $\tfrac12b^2P''=qP$. Dividing by $\delta$, with $D=b^2/(2\delta)$ and $\tau=\delta/q$, gives $DP''=P/\tau$. The conditions $P(0)=1$ and $P\to0$ far down select $P=e^{-z/\lambda}$, and

$$\int_0^\infty J e^{-z/\lambda}\,dz=J\lambda .$$

So $\lambda$ is an effective collecting length. An atom that lands at depth $\lambda$ has probability $e^{-1}=0.368$ of arriving. A simulation of 40,000 walkers, started ten sites down with $q=0.005$ so that $\lambda$ is ten sites, gave 0.365. The exact lattice value is slightly lower than the continuum one: $P=e^{-10\kappa}$ with $(1-q)\cosh\kappa=1$ gives 0.367. The remaining difference of 0.002 matches the sampling standard deviation, $\sqrt{0.368\times0.632/40000}\approx0.002$.

**Q.** How long is a long wire?

**A.** That depends on the base. Put $u=1-n/(J\tau)$, so that $\lambda^2u''=u$ and $u(0)=1$. The tip flow is $Dn'(0)=-DJ\tau u'(0)=J\lambda\,[-\lambda u'(0)]$, so the bracket is the correction factor.

If the base reflects adatoms, $u'(L)=0$ and

$$u=\frac{\cosh[(L-z)/\lambda]}{\cosh(L/\lambda)},\qquad -\lambda u'(0)=\tanh\frac L\lambda .$$

If the base absorbs them, $u(L)=1$ and

$$u=\frac{\cosh[(z-L/2)/\lambda]}{\cosh[L/(2\lambda)]},\qquad -\lambda u'(0)=\tanh\frac{L}{2\lambda}.$$

Both factors tend to one for $L\gg\lambda$. For $L\ll\lambda$ the first gives $V_{\rm side}=2J\Omega L/R$, since nearly every landed atom finds the tip. The second gives half of that, because the two ends share the atoms equally.

The short wire with a reflecting base grows in a different way. With a direct rate $V_{\rm direct}$ from atoms landing on the tip,

$$\frac{dL}{dt}=V_{\rm direct}+\frac{2J\Omega}{R}L .$$

At constant $R$ and $J$, a longer wire collects more, so the growth rate rises exponentially in time while $L\ll\lambda$. Once $L\gg\lambda$, the collecting region stops growing and the rate becomes constant.

**Q.** May I use the beam flux for $J$?

**A.** No. Let $J_b$ be the flux through a plane normal to the beam, and $\theta$ the angle between beam and wire axis. A wall element at azimuth $\phi$ from the beam receives $J_b\sin\theta\cos\phi$ when this is positive, and nothing otherwise. For a polygonal wire the average depends somewhat on how the facets face the beam. For a round wire it is

$$J=\frac{J_b\sin\theta}{2\pi}\int_{-\pi/2}^{\pi/2}\cos\phi\,d\phi=\frac{J_b\sin\theta}{\pi}.$$

A flat substrate normal to the wire, on which every atom sticks, grows at $V=J_b\Omega\cos\theta$. Eliminating $J_b$ gives

$$J\Omega=\frac{V\tan\theta}{\pi}.$$

The direct flux onto the tip is a separate term. Seen along the beam, a hemispherical droplet of radius $R$ shows half a disc, of area $\pi R^2/2$, and half an ellipse, of area $\pi R^2\cos\theta/2$. Multiplying their sum by $J_b\Omega$ and dividing by $\pi R^2$ gives

$$V_{\rm direct}=V\,\frac{1+\cos\theta}{2\cos\theta}.$$

**Q.** Put in numbers for a wire that someone might grow.

**A.** Take the regime of gold-catalysed GaAs wires in molecular-beam epitaxy, with gallium limiting the growth. Rough model values are $R=30$ nm, $L=3000$ nm, $\lambda=500$ nm, $V=0.2$ nm/s, $\theta=30^\circ$ and $T=820$ K. Then

$$J\Omega=\frac{0.2\times\tan30^\circ}{\pi}=0.0368\ \text{nm/s},$$

$$V_{\rm side}=\frac{2\times0.0368\times500}{30}=1.23\ \text{nm/s}=4.4\ \mu\text{m/h}.$$

The droplet adds $V_{\rm direct}=0.216$ nm/s, so the total is 1.44 nm/s, or 5.2 $\mu$m/h. The wall supply is a small rate per area, but the factor $2\lambda/R\approx33$ concentrates it on the tip. Here $L/\lambda=6$, so the finite-length factor is 0.99999 for a reflecting base and 0.995 for an absorbing one.

**Q.** The tip moves upwards while the atoms chase it. Where is that in your steady solution?

**A.** It was neglected. In the frame of a tip rising at speed $v$, the wall recedes towards increasing $z$ and carries adatoms with it. The flux becomes $-Dn'+vn$, and the balance becomes

$$Dn''-vn'-\frac n\tau+J=0 .$$

Insert $n=J\tau(1-e^{-kz})$. The constant terms cancel, and the coefficients of $e^{-kz}$ give $Dk^2+vk-1/\tau=0$. Multiply by $\tau$ and define $p=v\lambda/(2D)$, so that $v\tau k=2p\,\lambda k$:

$$(\lambda k)^2+2p(\lambda k)-1=0,\qquad \lambda k=\sqrt{1+p^2}-p .$$

The positive root is the one that decays down the wall. Since $n(0)=0$, the carried flux vanishes at the tip, and the flow is $DJ\tau k=J\lambda\,(\lambda k)$. Motion therefore reduces the collection. A simulation in which the tip advanced over a fixed wall at $0.5\,\lambda/\tau$, so that $p=0.25$, gave a factor of 0.781, as does the formula.

For the example I need $D$. With hop length $a=0.4$ nm, attempt rate $\nu=10^{13}$ s$^{-1}$ and a model barrier $E_d=0.8$ eV, a random walk on a surface has

$$D=\frac{a^2\nu}{4}e^{-E_d/kT}=4.8\times10^6\ \text{nm}^2/\text{s},$$

where $k$ is now Boltzmann's constant and $kT=0.0707$ eV. Then $\tau=\lambda^2/D=0.052$ s and $p=7\times10^{-5}$. Motion lowers the collection by less than 0.01%. With $\Omega=0.045$ nm$^3$ per gallium atom, the far-wall density $J\tau=0.042$ nm$^{-2}$ is 0.7% of an assumed 6 sites per nm$^2$, so occupied sites seldom block a hop. Low coverage alone doesn't make the adatoms independent, though. Each makes about $4D\tau/a^2\approx6\times10^6$ hops in a mean lifetime and meets many others, so the model also assumes that they don't bind when they meet.

**Q.** A droplet can also release atoms. Is $n(0)=0$ credible?

**A.** It is a limit. If the rim holds a density $n_t$, then $n=J\tau-(J\tau-n_t)e^{-z/\lambda}$ and

$$Dn'(0)=\frac D\lambda(J\tau-n_t)=J\lambda\left(1-\frac{n_t}{J\tau}\right).$$

For $n_t>J\tau$ the sign changes and the tip feeds the wall. If the rim is in local equilibrium with the droplet, and moving an atom from the liquid under a flat surface to a given wall site costs a free energy $E_t$, then $n_t=n_se^{-E_t/kT}$, where $n_s$ is the site density. The entropy of the liquid and its gold content are part of $E_t$.

Curvature raises this. A sphere has $dA/dV=(8\pi R\,dR)/(4\pi R^2dR)=2/R$, so adding an atom of liquid volume $\Omega_l$ costs surface energy $2\gamma\Omega_l/R$, where $\gamma$ is the surface energy per area. The equilibrium density is multiplied by $\exp[2\gamma\Omega_l/(RkT)]$. At fixed $E_t$, that is at fixed droplet composition, a thinner wire therefore has a leakier tip, and the $1/R$ law fails at small enough $R$.

With model values $E_t=0.6$ eV, $\gamma=6.24$ eV/nm$^2$ and $\Omega_l=0.02$ nm$^3$, the curvature factor is 1.12 and the loss is 3.3% of $V_{\rm side}$. The estimate is sensitive: at $E_t=0.52$ eV the loss would be 10%. Curvature is a small part of it here: a flat surface already gives 2.9%. With $E_t=0.6$ eV the loss reaches 10% only near $R=3$ nm and 100% near $R=1$ nm, where this continuum estimate is unreliable, so these model values do not fix the radius at which real wires depart from $1/R$.

**Q.** You allowed loss by incorporation. Then the wall thickens, and your cylinder is no longer a cylinder.

**A.** Yes. If every lost atom desorbs, the wall stays straight. The example is far from that limit. A wall in equilibrium with the droplet can desorb no faster than gallium vapour returns atoms to it, and liquid gallium near 820 K, with a vapour pressure of roughly $5\times10^{-7}$ Pa, exchanges about 0.006 atoms per nm$^2$ per second. The model loss at that density is $n_se^{-E_t/kT}/\tau=0.024$ nm$^{-2}$ s$^{-1}$, so with these inputs desorption is at most about a quarter of the loss. Take the opposite extreme, in which every lost atom is incorporated. Wall at depth $z$ thickens at $\Omega n/\tau$ while it recedes from the tip at $v$, so a steady shape obeys $vr'=\Omega n/\tau$. Define $x=z/\lambda$, $y=n/(J\tau)$, $\rho=r/R$ and $g=J\Omega\lambda/(vR)$. For small wall slope, with primes now meaning $d/dx$,

$$\rho'=gy,\qquad(\rho y')'+\rho(1-y)=0 .$$

Expand in $g$: $y=y_0+gy_1$ and $\rho=1+g\rho_1$, with $y_0=1-e^{-x}$ and $\rho_1'=y_0$. At first order,

$$y_1''-y_1+\rho_1'y_0'+\rho_1y_0''+\rho_1(1-y_0)=0 .$$

Since $y_0''=-e^{-x}$ and $1-y_0=e^{-x}$, the last two terms cancel, leaving

$$y_1''-y_1=-(1-e^{-x})e^{-x}.$$

Multiply by $e^{-x}$ and integrate from 0 to infinity. The left side is the integral of $[e^{-x}(y_1'+y_1)]'$, which is $-y_1'(0)$ because $y_1(0)=0$. Hence

$$y_1'(0)=\int_0^\infty(e^{-2x}-e^{-3x})\,dx=\frac12-\frac13=\frac16 .$$

The collection is multiplied by $1+g/6$ to first order. Two effects compete. The wider wall below catches more atoms, which with the straight-wall capture probability would add $g\int_0^\infty\rho_1e^{-x}dx=g\int_0^\infty\rho_1'e^{-x}dx=g/2$, by parts with $\rho_1(0)=0$. But an atom on a wall that widens downwards is less likely to reach the tip, which takes back the difference, $g/3$. A numerical solution of the nonlinear equations at $g=0.02$ gave a coefficient of 0.166.

In the example, $g=0.40$ once the faster growth is fed back into $v$. The nonlinear gain is 6.5%, and the first-order formula gives 6.7%. The wall is 4.7 nm thicker at depth $\lambda$. Further down the change is large: integrating $\rho_1'$ gives $\rho_1=x-1+e^{-x}$, so for a wall in its steady shape the radius at $x=6$ is about $30\,(1+0.40\times5)\approx90$ nm. The example's wire ends at this depth, so its actual width there also depends on its early growth and on whether the base absorbs adatoms. The tip rate changes little because few atoms from that depth arrive.

**Q.** Doesn't a sloping wall also face the beam more directly?

**A.** It does. A wall of small slope $s=dr/dz$ receives $J_b(\sin\theta\cos\phi+s\cos\theta)$ where this is positive. To first order half the circumference is lit, so the average gains $sJ_b\cos\theta/2$. Here $s=(gR/\lambda)(1-e^{-x})$ to leading order. Weighting by the capture probability gives $\int_0^\infty e^{-x}(1-e^{-x})dx=\tfrac12$. With $J_b\Omega\cos\theta=V$, the leading-order gain relative to $J\Omega\lambda$, which is only a rough guide at $g=0.40$ (solved together with the taper it comes to about 4%), is

$$\frac{VgR}{4\lambda J\Omega}=\frac{0.2\times0.40\times30}{4\times500\times0.0368}\approx3.3\%.$$

**Q.** And in an array the neighbours block the beam.

**A.** Let the pitch be 1000 nm and the wires equally tall. The smallest gap between walls is $1000-2R=940$ nm. A beam at angle $\theta$ crosses it while descending $h=940/\tan30^\circ=1628$ nm, so neighbouring walls cannot shade depths less than $h$. Even if everything below were dark, the collection would be $J\int_0^he^{-z/\lambda}dz=J\lambda(1-e^{-h/\lambda})$. The loss is thus at most $e^{-1628/500}=3.9\%$ for straight walls. Droplets on the neighbours, not counted here, reduce $h$ by at most their height of 30 nm.

**Q.** Which input would you worry about most in a real growth run?

**A.** I can't rank them all, but temperature deserves care because it acts through an exponential. If loss is activated with barrier $E_l$ and the same attempt rate, $\tau=\nu^{-1}e^{E_l/kT}$, and

$$\lambda=\sqrt{D\tau}\propto\exp\left(\frac{E_l-E_d}{2kT}\right).$$

The chosen $\lambda$ implies $E_l=kT\ln(\nu\tau)=1.9$ eV. Warming by 10 K shortens $\lambda$ from 500 to 455 nm. At fixed $J$ and $R$, and with $n(0)=0$, $V_{\rm side}$ falls by the same 9%. With a leaky tip it falls further if $n_t$ stays the same or rises, because $J\tau$ drops. In this model the sign follows from $E_l>E_d$: heating speeds loss more than it speeds diffusion. Incorporation limited by wall steps or by the arsenic supply need not follow such a law, so for a real wire the trend has to be measured.

**Q.** How does the example compare with actual GaAs wires?

**A.** A radius of tens of nanometres, a planar rate of a few tenths of a nanometre per second and a temperature near 820 K are ordinary for this process, as rough figures. The diffusion length is less certain, since it depends on facet, temperature and arsenic supply. The total rate is about seven times the planar rate, which I would regard as high. It also makes a demand that the formula hides: the tip must crystallize $1.44/0.216\approx6.7$ times the gallium that lands on it directly, and arsenic must keep pace. If arsenic could support only four times that direct amount, the total would be capped at $4\times0.216=0.86$ nm/s. The sidewall contribution to growth would then be 0.65 nm/s, about half the predicted value, and the excess gallium would swell the droplet or, if the tip turned it back, be lost from the wall's mobile adatoms by desorption or incorporation. The estimate also omits adatoms climbing from the substrate and atoms re-emitted by neighbouring surfaces. The numerical output lists the remaining inputs and sizes.

## Computed values

```
Numerical long-wire flow / (J lambda): 0.999998
Random-walk capture from depth lambda: 0.3648
Predicted capture from depth lambda: 0.3679
Moving-tip test p: 0.25
Moving-tip test, simulated factor: 0.7812
Moving-tip test, formula factor: 0.7808
Numerical first-order taper coefficient: 0.1664
Wire radius R: 30 nm
Wire length L: 3000 nm
Diffusion length lambda: 500 nm
Planar growth rate: 0.2 nm/s
Beam angle from wire axis: 30 degrees
Temperature: 820 K
Lattice constant: 0.565 nm
Crystal volume per Ga atom: 0.04509 nm^3
Mean sidewall flux J: 0.8151 nm^-2 s^-1
Sidewall supply J Omega: 0.03676 nm/s
Sidewall axial contribution: 1.225 nm/s
Sidewall axial contribution: 4.411 um/h
Direct droplet contribution: 0.2155 nm/s
Total axial rate: 1.441 nm/s
Total axial rate: 5.186 um/h
Finite-length factor, reflecting base: 0.999988
Finite-length factor, absorbing base: 0.995055
Hop length: 0.4 nm
Attempt rate: 1e+13 s^-1
Hop barrier: 0.8 eV
Thermal energy kT: 0.07066 eV
Diffusion coefficient D: 4.844e+06 nm^2/s
Adatom lifetime tau: 0.05161 s
Far-wall adatom density: 0.04207 nm^-2
Site density: 6 nm^-2
Far-wall coverage: 0.7012 %
Moving-tip parameter p: 7.435e-05
Loss from tip motion: 0.007435 %
Energy from droplet to sidewall: 0.6 eV
Droplet surface energy: 6.242 eV/nm^2
Liquid volume per Ga atom: 0.02 nm^3
Curvature factor for tip density: 1.125
Loss from nonzero tip density: 3.294 %
Tip energy at which this loss is 10%: 0.5215 eV
Wire pitch: 1000 nm
Fully lit depth: 1628 nm
Upper bound on shadowing loss: 3.853 %
Taper parameter g, all losses incorporated: 0.4028
Wall thickening at depth lambda: 4.74 nm
Taper gain, nonlinear solution: 6.539 %
Taper gain, first-order formula: 6.714 %
Extra flux gain on tapered wall: 3.288 %
Inferred loss barrier: 1.906 eV
Temperature rise: 10 K
Diffusion length after temperature rise: 455 nm
Change of lambda: -8.996 %
```
